# How do the correlated Debye and Einstein forms of the EXAFS mean-square relative displacement follow from lattice dynamics?

**Question.** For a pair of atoms 0 and $j$ I have the formula

$$\sigma^2=\frac{\hbar}{2\mu}\int_0^\infty\frac{d\omega}{\omega}\,\rho_R(\omega)\coth\frac{\hbar\omega}{2k_BT},$$

with a Debye form of $\rho_R$ that contains the bracket $1-\sin(\omega R/c)/(\omega R/c)$, and an Einstein form with a single frequency. Where does the reduced mass come from, what precisely is $\rho_R$, and how does the bracket arise? How should I choose the Einstein temperature if I know the Debye temperature? I would like to see the steps, and numbers for nearest neighbours in fcc lead.

---

## Answer

The plan is to write the relative displacement as a sum over normal modes, average each mode thermally, and then insert two models for the mode spectrum.

### 1. Premises and definition

Let $\mathbf R$ be the equilibrium vector from atom 0 to atom $j$, with length $R$ and direction $\hat{\mathbf R}$, and let $\mathbf u_i$ be the displacement of atom $i$ from its site. To first order in the displacements, the distance between the two atoms is

$$|\mathbf R+\mathbf u_j-\mathbf u_0|=R+r,\qquad r=(\mathbf u_j-\mathbf u_0)\cdot\hat{\mathbf R}.$$

The quantity wanted is $\sigma^2=\langle r^2\rangle$. I assume:

- a potential energy quadratic in the displacements, $V=\tfrac12\sum_{il}\mathbf u_i^{T}\Phi_{il}\mathbf u_l$;
- a stable crystal with periodic boundary conditions, whose zero-frequency modes are the three uniform translations;
- thermal equilibrium of the vibrations at temperature $T$.

All frequencies $\omega$ are angular frequencies.

### 2. Normal modes and the reduced mass

Introduce mass-weighted displacements $\mathbf w_i=\sqrt{m_i}\,\mathbf u_i$. The potential energy becomes $\tfrac12 w^TDw$ with $D_{il}=\Phi_{il}/\sqrt{m_im_l}$. This matrix is real and symmetric, so it has real orthonormal eigenvectors $e_\lambda$ with $De_\lambda=\omega_\lambda^2e_\lambda$. Writing $w=\sum_\lambda e_\lambda Q_\lambda$ gives independent oscillators of unit mass,

$$H=\sum_\lambda\tfrac12\left(P_\lambda^2+\omega_\lambda^2Q_\lambda^2\right).$$

The relative displacement is a scalar product $r=b\cdot w$. The vector $b$ has the component $\hat{\mathbf R}/\sqrt{m_j}$ at atom $j$, the component $-\hat{\mathbf R}/\sqrt{m_0}$ at atom 0, and zeros elsewhere. Its squared length is

$$|b|^2=\frac1{m_j}+\frac1{m_0}\equiv\frac1\mu .$$

This is where the reduced mass enters. With the unit vector $d=\sqrt\mu\,b$,

$$r=\frac1{\sqrt\mu}\sum_\lambda(d\cdot e_\lambda)\,Q_\lambda .$$

A uniform translation along $\hat{\mathbf n}$ has components proportional to $\sqrt{m_i}\,\hat{\mathbf n}$. Its overlap with $d$ is proportional to $\hat{\mathbf R}\cdot\hat{\mathbf n}\,(1-1)=0$. The zero-frequency modes therefore drop out of $r$.

### 3. Thermal average

In the oscillator state with quantum number $n$, the virial theorem assigns half of the energy to the potential term:

$$\tfrac12\omega_\lambda^2\langle Q_\lambda^2\rangle_n=\tfrac12\hbar\omega_\lambda\left(n+\tfrac12\right).$$

In equilibrium $\langle n\rangle=1/(e^{\hbar\omega_\lambda/k_BT}-1)$, and $\langle n\rangle+\tfrac12=\tfrac12\coth(\hbar\omega_\lambda/2k_BT)$. Hence

$$\langle Q_\lambda^2\rangle=\frac{\hbar}{2\omega_\lambda}\coth\frac{\hbar\omega_\lambda}{2k_BT}.$$

Different modes are statistically independent and each has $\langle Q_\lambda\rangle=0$, so the cross terms in $\langle r^2\rangle$ vanish. Define the projected density of modes

$$\rho_R(\omega)=\sum_\lambda(d\cdot e_\lambda)^2\,\delta(\omega-\omega_\lambda),$$

where the sum runs over modes with $\omega_\lambda>0$. Then

$$\boxed{\;\sigma^2=\frac{\hbar}{2\mu}\int_0^\infty\frac{d\omega}{\omega}\,\rho_R(\omega)\coth\frac{\hbar\omega}{2k_BT}\;}$$

Because the $e_\lambda$ are complete and the translations have no overlap with $d$, $\int\rho_R\,d\omega=|d|^2=1$. So $\rho_R(\omega)\,d\omega$ is the share of the squared length of $d$ that lies along modes in $d\omega$.

### 4. Einstein model

Put the whole weight at one frequency, $\rho_R(\omega)=\delta(\omega-\omega_E)$, and define $\theta_E=\hbar\omega_E/k_B$. The integral gives at once

$$\boxed{\;\sigma_E^2=\frac{\hbar}{2\mu\omega_E}\coth\frac{\theta_E}{2T}\;}$$

Here $\omega_E$ describes the relative motion of this pair, which is why $\mu$ appears and not the mass of one atom.

### 5. Correlated Debye model

**Plane-wave weights.** Take a crystal with one atom of mass $M$ per primitive cell and $N$ cells, so that $\mu=M/2$. Translational symmetry allows the eigenvectors to be chosen as plane waves with components $\boldsymbol\epsilon_s e^{i\mathbf q\cdot\mathbf R_i}/\sqrt N$, where $s$ labels three orthonormal polarisations. They are complex, so $(d\cdot e_\lambda)^2$ becomes $|d\cdot e_\lambda|^2$. The sum of these weights over one eigenspace is the squared length of the projection of $d$ onto it, which is the same in a real and in a complex basis.

The components of $d$ are now $\pm\hat{\mathbf R}/\sqrt2$, so

$$|d\cdot e_{\mathbf qs}|^2=\frac{(\hat{\mathbf R}\cdot\boldsymbol\epsilon_s)^2}{2N}\left|e^{i\mathbf q\cdot\mathbf R}-1\right|^2=\frac{(\hat{\mathbf R}\cdot\boldsymbol\epsilon_s)^2}{N}\left[1-\cos(\mathbf q\cdot\mathbf R)\right].$$

**Debye premises.** The model then assumes:

- $\omega=cq$ with one speed $c$ for all three polarisations and all directions;
- a sphere of radius $q_D$ in place of the Brillouin zone, holding the same $N$ wave vectors;
- $N\to\infty$, so that sums become integrals.

With $n_a$ atoms per volume, the second premise gives $q_D=(6\pi^2n_a)^{1/3}$. The cutoff is $\omega_D=cq_D$, and $\theta_D=\hbar\omega_D/k_B$.

**Sum over modes.** The three polarisations share one frequency, and $\sum_s(\hat{\mathbf R}\cdot\boldsymbol\epsilon_s)^2=1$. Thus

$$\rho_R(\omega)=\frac{3}{4\pi q_D^3}\int_{q<q_D}d^3q\,\left[1-\cos(\mathbf q\cdot\mathbf R)\right]\delta(\omega-cq).$$

With $t$ the cosine of the angle between $\mathbf q$ and $\mathbf R$, the directional average is

$$\frac12\int_{-1}^{1}\cos(qRt)\,dt=\frac{\sin qR}{qR}.$$

The radial integral sets $q=\omega/c$ and contributes $4\pi\omega^2/c^3$. Since $q_D^3c^3=\omega_D^3$,

$$\boxed{\;\rho_R(\omega)=\frac{3\omega^2}{\omega_D^3}\left[1-\frac{\sin(\omega R/c)}{\omega R/c}\right],\quad 0<\omega<\omega_D\;}$$

and $\rho_R=0$ above $\omega_D$.

**Meaning of the bracket.** The factor $|e^{i\mathbf q\cdot\mathbf R}-1|^2=1+1-2\cos(\mathbf q\cdot\mathbf R)$ mirrors

$$\sigma^2=\langle(\mathbf u_j\cdot\hat{\mathbf R})^2\rangle+\langle(\mathbf u_0\cdot\hat{\mathbf R})^2\rangle-2\langle(\mathbf u_0\cdot\hat{\mathbf R})(\mathbf u_j\cdot\hat{\mathbf R})\rangle .$$

The 1 in the bracket is the motion of the two atoms taken separately, and the sine term is their correlation. For $\omega R/c\to0$ the bracket tends to $(\omega R/c)^2/6$: long waves carry both atoms along together and hardly stretch the pair.

**Working form.** With $v=\omega/\omega_D$ and $x=q_DR$,

$$\sigma_D^2=\frac{3\hbar}{2\mu\omega_D}\int_0^1 v\left[1-\frac{\sin xv}{xv}\right]\coth\left(\frac{\theta_Dv}{2T}\right)dv .$$

**Normalisation.** Integrating the model density gives

$$\nu\equiv\int_0^{\omega_D}\rho_R\,d\omega=1-\frac{3(\sin x-x\cos x)}{x^3}.$$

The average of $\cos(\mathbf q\cdot\mathbf R)$ over the Brillouin zone is zero for a nonzero lattice vector $\mathbf R$, but over the Debye sphere it is $1-\nu$. I keep the density as derived and do not rescale it.

### 6. Limits, and the matching Einstein temperature

**Zero temperature.** The hyperbolic cotangent tends to 1, and elementary integration gives

$$\sigma_D^2(0)=\frac{3\hbar}{2\mu\omega_D}\left[\frac12-\frac{1-\cos x}{x^2}\right].$$

**High temperature.** Insert $\coth z=1/z+z/3+O(z^3)$ into the general formula:

$$\sigma^2=\frac{k_BT}{\mu}\int\frac{\rho_R}{\omega^2}\,d\omega+\frac{\hbar^2}{12\mu k_BT}\int\rho_R\,d\omega+O(T^{-3}).$$

For the Debye density the first integral is

$$\int_0^{\omega_D}\frac{\rho_R}{\omega^2}\,d\omega=\frac{3}{\omega_D^2}\left[1-\frac{\mathrm{Si}(x)}{x}\right],\qquad \mathrm{Si}(x)=\int_0^x\frac{\sin y}{y}\,dy .$$

For the Einstein model it is $1/\omega_E^2$. Requiring the same slope in $T$ therefore fixes

$$\boxed{\;\theta_E=\frac{\theta_D}{\sqrt{3\left[1-\mathrm{Si}(x)/x\right]}}\;}$$

With this choice the terms linear in $T$ cancel in the difference of the two models, which leaves

$$\sigma_E^2-\sigma_D^2=\frac{\hbar^2(1-\nu)}{12\mu k_BT}+O(T^{-3}).$$

At $T=0$ the matched models differ more visibly. The Cauchy–Schwarz inequality gives

$$\left(\int\frac{\rho_R}{\omega}\,d\omega\right)^2\le\int\rho_R\,d\omega\int\frac{\rho_R}{\omega^2}\,d\omega=\frac{\nu}{\omega_E^2}.$$

So whenever $\nu<1$, the Einstein zero-point value $\hbar/(2\mu\omega_E)$ lies above the Debye one.

### 7. Nearest neighbours in fcc lead

An fcc crystal with cubic cell edge $a$ has $n_a=4/a^3$ and nearest-neighbour distance $R=a/\sqrt2$. Hence $n_aR^3=\sqrt2$ and

$$x=q_DR=\left(6\sqrt2\,\pi^2\right)^{1/3},$$

which is 4.375. The cell edge has cancelled, so no lattice parameter is needed. The norm is $\nu=$ 0.982, which is below 1.

The inputs are the atomic mass, 207.2 amu, and the compiled Debye temperature of lead, 105 K (listed by Wikipedia, temperature not stated). I use this one value of $\theta_D$ at every $T$, in line with the harmonic premise. They give $\omega_D=$ 1.37 × 10¹³ s⁻¹, and the matching condition gives $\theta_E=$ 77.3 K.

The table lists $\sigma^2$ in Å². The last column is the Debye integral with the sine term removed, which treats the two atoms as moving independently.

| $T$ (K) | correlated Debye | matched Einstein | uncorrelated Debye |
|---|---|---|---|
| 0 | 0.00288 | 0.00303 | 0.00334 |
| 30 | 0.00349 | 0.00353 | 0.00499 |
| 100 | 0.00822 | 0.00823 | 0.0131 |
| 300 | 0.0237 | 0.0237 | 0.0384 |

At 300 K the Einstein value exceeds the correlated Debye value by a fraction of 1.0 × 10⁻⁴, while at $T=0$ the fraction is 0.052. In the high-temperature limit, correlation removes the fraction $\mathrm{Si}(x)/x=$ 0.384 of the uncorrelated value.

To turn $\sigma^2$ into an EXAFS damping, take the single-scattering phase factor $e^{2ik(R+r)}$ for photoelectron wavenumber $k$. In thermal equilibrium each $Q_\lambda$ is Gaussian with zero mean, so their linear combination $r$ is too, and

$$\langle e^{2ikr}\rangle=e^{-2k^2\sigma^2}.$$

At $k=$ 8 Å⁻¹ the correlated Debye values give a factor of 0.640 at 30 K and 0.0484 at 300 K.